\section*{The grain-boundary barrier maximum in a doped polysilicon channel}

Plane grain boundaries, a distance $g$ apart, divide an $n$-type channel that holds $N$ ionised donors per volume. Each boundary carries $Q$ electron traps per area. The conduction-band edge at a boundary stands above its level midway between two boundaries by
\begin{equation}
E_B=\left\{
\begin{array}{ll}
\displaystyle \frac{q^2g^2N}{8\varepsilon}, & gN\le Q,\\
\displaystyle \frac{q^2Q^2}{8\varepsilon N}, & gN\ge Q,
\end{array}\right.
\label{eq:result}
\end{equation}
and this barrier is largest at one doping:
\begin{equation}
N_*=\frac{Q}{g},\qquad E_*=\frac{q^2Qg}{8\varepsilon}.
\label{eq:peak}
\end{equation}

\subsection*{Comments on the terms}

\paragraph{At ``barrier''.}
$E_B$ is an energy, in SI units, with $q>0$ the elementary charge and $\varepsilon$ the absolute permittivity. An electron in the electrostatic potential $\phi$ has the potential energy $u=-q\phi$, and the band edge follows $u$. The barrier is therefore $u$ at the boundary minus $u$ at the grain's midpoint. A trap is neutral when empty and has charge $-q$ when filled, so filled traps repel electrons and $E_B$ is positive.

\paragraph{At ``$Q$ traps per area''.}
$Q$ counts the traps that exist. Let $s$ be the number per area that are filled. Each boundary draws electrons from half a grain on its left and half a grain on its right, so the supply per boundary area is $2(g/2)N=gN$. Two limits follow:
\begin{equation}
s\le Q,\qquad s\le gN .
\label{eq:limits}
\end{equation}
Counting a whole grain on each side would use every donor twice and would put the maximum at $Q/(2g)$.

\paragraph{At ``depleted''.}
Put one boundary at $x=0$; its cell reaches from $-g/2$ to $g/2$. The electrons that fill the traps are taken from $|x|<w$, where the charge density becomes $qN$. For $w<|x|<g/2$ electrons and donors balance. The cell as a whole is neutral, hence
\begin{equation}
s=2Nw,\qquad w\le \frac g2 .
\label{eq:neutral}
\end{equation}
Full depletion means $w=g/2$, which is the same as $s=gN$.

\subsection*{First derivation: integrating Poisson's equation}

\paragraph{At the boundary conditions.}
For $0<x<w$ Poisson's equation $\phi''=-qN/\varepsilon$ becomes
\begin{equation}
u''=\frac{q^2N}{\varepsilon}.
\label{eq:poisson}
\end{equation}
The midpoint $x=g/2$ is a mirror plane of the array, so the field vanishes there. No charge lies between $w$ and $g/2$, so the field vanishes at $x=w$ too. This gives $u'(w)=0$ in both cases of (\ref{eq:result}), whether or not a neutral region remains. The zero of energy is chosen by $u(w)=0$, which is also the value at the midpoint.

\paragraph{At the parabola.}
Integrating (\ref{eq:poisson}) from $w$ down to $x$ gives
\begin{equation}
u'(x)=-\frac{q^2N}{\varepsilon}(w-x),\qquad
u(x)=\frac{q^2N}{2\varepsilon}(w-x)^2 .
\label{eq:parabola}
\end{equation}
The other side is the mirror image. Across $x=0$ the slope $u'$ therefore jumps by $-2q^2Nw/\varepsilon$. Gauss's law for a sheet of charge $-qs$ requires a jump of $-q^2s/\varepsilon$. The two agree by (\ref{eq:neutral}), so the trapped charge is already accounted for and adds no further term to the barrier.

\paragraph{At the factor 8.}
The barrier is $u(0)$. With $w=s/(2N)$,
\begin{equation}
E_B=\frac{q^2Nw^2}{2\varepsilon}=\frac{q^2s^2}{8\varepsilon N}.
\label{eq:general}
\end{equation}
One factor 2 comes from the integration, and a factor 4 from squaring the half that each side contributes. Equation (\ref{eq:general}) holds for any filling $s$ within (\ref{eq:limits}).

\paragraph{At the two cases.}
This route takes as a premise that the traps capture electrons until either the empty traps or the electrons run out:
\begin{equation}
s=\min(Q,\,gN).
\label{eq:filling}
\end{equation}
For $gN\le Q$ the electrons run out first. Then $s=gN$, and (\ref{eq:general}) gives the upper line of (\ref{eq:result}). For $gN\ge Q$ the traps run out first. Then $s=Q$, and the lower line follows.

\paragraph{At ``largest''.}
Setting $dE_B/dN=0$ finds nothing, because neither branch has a stationary point. The upper line rises with $N$: the depleted width is fixed at $g$ while its charge density grows. The lower line falls with $N$: the trapped charge is fixed while the depleted layer shrinks. Both lines give $E_*$ at $N_*=Q/g$, so the maximum lies at their junction. The slopes there are
\begin{equation}
\left.\frac{dE_B}{dN}\right|_{N_*^-}=\frac{q^2g^2}{8\varepsilon},\qquad
\left.\frac{dE_B}{dN}\right|_{N_*^+}=-\frac{q^2g^2}{8\varepsilon}.
\label{eq:slopes}
\end{equation}
The maximum is a kink with equal and opposite slopes.

\paragraph{At ``large grain''.}
Consider a model of a channel crystallised with the help of nickel. The model represents the crystallisation by an assumed grain size $g$ of 200 nm and an assumed trap density $Q$ of 1.0 × 10¹² cm$^{-2}$. The relative permittivity is assumed to be 12. Equation (\ref{eq:peak}) then gives $N_*$ = 5.00 × 10¹⁶ cm$^{-3}$ and $E_*$ = 0.377 eV. The table compares this grain with an assumed smaller one of 50 nm at the same $Q$; $N_*$ refers to the large grain throughout.

\begin{center}
\begin{tabular}{lccc}
\hline
Doping & $w$, large grain (nm) & $E_B$, large grain (eV) & $E_B$, small grain (eV)\\
\hline
$N_*/4$ & 100 & 0.0942 & 0.00589\\
$N_*$ & 100 & 0.377 & 0.0236\\
$4N_*$ & 25 & 0.0942 & 0.0942\\
\hline
\end{tabular}
\end{center}

In the last row the two barriers coincide. The small grain has just reached its own maximum there, and from that doping upwards both grains obey the lower line of (\ref{eq:result}), which does not contain $g$. At fixed $Q$, enlarging the grain raises $E_*$ in proportion to $g$ and lowers $N_*$ in proportion to $1/g$.

\subsection*{Second derivation: the energy of charged sheets}

\paragraph{At ``energy''.}
This route solves no differential equation. It adds up the interaction of charged sheets, differentiates the sum with respect to $s$, and lets the minimum of the energy decide how many traps fill. A sheet of charge $\sigma$ per area at $x'$ produces the potential $-\sigma|x-x'|/(2\varepsilon)$, up to a constant. A neutral cell with charge density $\rho(x)$ therefore stores, per boundary area,
\begin{equation}
U=-\frac{1}{4\varepsilon}\int\!\!\int \rho(x)\,\rho(x')\,|x-x'|\,dx\,dx' .
\label{eq:pair}
\end{equation}
Each pair is counted twice in the integral, which accounts for the 4 in place of a 2. The constants drop out because the total charge is zero.

\paragraph{At the neighbouring cells.}
For a point to the right of all charges of a cell, $|x-x'|=x-x'$, and the cell's potential is
\begin{equation}
-\frac{1}{2\varepsilon}\int\rho(x')(x-x')\,dx'
=-\frac{x}{2\varepsilon}\int\rho\,dx'+\frac{1}{2\varepsilon}\int x'\rho\,dx'=0 .
\label{eq:outside}
\end{equation}
The first integral vanishes by neutrality, the second by mirror symmetry. The same holds on the left. Cells thus do not interact, and the potential from $x=w$ to the midpoint is constant.

\paragraph{At the double integral.}
The cell consists of a slab of density $qN$ over $|x|<w$ and a sheet $-qs$ at $x=0$. The two integrals needed are
\begin{equation}
\int_{-w}^{w}\!\int_{-w}^{w}|x-x'|\,dx\,dx'=\frac{8w^3}{3},\qquad
\int_{-w}^{w}|x|\,dx=w^2 .
\label{eq:integrals}
\end{equation}
The sheet has no distance from itself and contributes no self-term. With $s=2Nw$,
\begin{equation}
U=-\frac{q^2}{4\varepsilon}\left(\frac{8N^2w^3}{3}-2Nsw^2\right)
=\frac{q^2N^2w^3}{3\varepsilon}=\frac{q^2s^3}{24\varepsilon N}.
\label{eq:U}
\end{equation}

\paragraph{At the step from energy to barrier.}
Move a further $\delta s$ electrons per area to the boundary, half from each edge of the depleted layer. The sheet changes by $-q\,\delta s$, and each edge gains $+q\,\delta s/2$. Since (\ref{eq:pair}) is symmetric in $x$ and $x'$, its first-order change is the potential times the change of charge:
\begin{equation}
\delta U=-q\,\delta s\,\phi(0)+q\,\delta s\,\phi(w)=E_B\,\delta s .
\label{eq:work}
\end{equation}
The barrier is the derivative of the stored energy, and not the average energy $U/s$, which is smaller by a factor 3:
\begin{equation}
E_B=\frac{dU}{ds}=\frac{q^2s^2}{8\varepsilon N}.
\label{eq:derivative}
\end{equation}
At full depletion the derivative is taken from below, $s\to gN$.

\paragraph{At ``largest'', again.}
Write $s^2/N$ as the product of $s$ and $s/N$. The limits (\ref{eq:limits}) say that $s\le Q$ and $s/N\le g$. Hence, for every allowed filling and every doping,
\begin{equation}
E_B=\frac{q^2}{8\varepsilon}\,s\,\frac{s}{N}\le\frac{q^2Qg}{8\varepsilon}=E_* .
\label{eq:bound}
\end{equation}
Equality requires $s=Q$ and $s=gN$ together, which fixes $N=Q/g$. At the maximum the last trap and the last electron are used up at once.

\paragraph{At the filling rule.}
Let the trap level lie an energy $\Delta$ below the band edge at the boundary. Filling $s$ traps with electrons from the band edge changes the energy per area by
\begin{equation}
W(s)=U(s)-\Delta s,\qquad \frac{dW}{ds}=\frac{q^2s^2}{8\varepsilon N}-\Delta .
\label{eq:W}
\end{equation}
If $\Delta>E_*$, the bound (\ref{eq:bound}) makes $dW/ds$ negative for every allowed $s$. The energy then falls until one of the limits (\ref{eq:limits}) stops the filling, so $s=\min(Q,gN)$ is now a result. Inserted into (\ref{eq:derivative}), it gives both lines of (\ref{eq:result}), and the equality in (\ref{eq:bound}) is reached at $N_*$. In the model channel an assumed depth of 0.5 eV exceeds $E_*$ and meets the condition.

\paragraph{At shallower traps.}
If $\Delta<E_*$, there are dopings at which $dW/ds$ vanishes before a limit is reached, at $s=\sqrt{8\varepsilon N\Delta}/q$. This point is a minimum because $dW/ds$ increases with $s$. The barrier there equals $\Delta$, and the kink is cut off to a plateau over
\begin{equation}
\frac{\Delta}{E_*}\,N_*\le N\le\frac{E_*}{\Delta}\,N_* .
\label{eq:plateau}
\end{equation}
The ends are the dopings at which the two lines of (\ref{eq:result}) equal $\Delta$. With an assumed depth of 0.25 eV in the model channel, the plateau runs from 0.663 $N_*$ to 1.51 $N_*$.

\subsection*{What each route assumes}

\paragraph{Both routes.}
The boundaries are parallel planes with equal spacing and equal trap density. Doping and permittivity are uniform, all donors are ionised, and trapped charge is spread evenly over each plane. The depleted layer has a sharp edge. No current flows, and neither a gate nor a drain adds a field, so that each cell is mirror-symmetric.

\paragraph{The first route.}
It takes the filling rule (\ref{eq:filling}) as a premise and needs no trap depth. Its barrier formula (\ref{eq:general}) remains valid if another rule for $s$ replaces (\ref{eq:filling}), provided that $s$ obeys (\ref{eq:limits}).

\paragraph{The second route.}
It derives the filling rule, and pays for this with further premises. All traps share one depth $\Delta>E_*$. The electrons start at the band edge, without kinetic energy or donor binding energy. The filling minimises the energy $W$, with no contribution from entropy.